# Single-parameter isothermal ageing and its nearly logarithmic decay: verification in Python

```python
"""
Isothermal ageing of a glass with one structural variable.

Result under test: if d(delta)/dt = -(delta/tau_eq) exp(b delta), then with
z = b delta (reduced departure) and s = t/tau_eq (reduced time)
    s = Ei(-z0) - Ei(-z),
which for z0 > 0 is E1(z) = S, S = s + E1(z0).  For z0 >> 1 the decay is nearly
linear in ln s at intermediate times, with steepest slope z*/(1+z*), where
(1+z*) exp(z*) s(z*) = 1.

delta : relative excess volume over equilibrium at the ageing temperature
Tf    : fictive temperature, delta = d_alpha (Tf - T)
theta : -d ln(tau_eq)/dT ; share : part of theta carried by structure (Tf)
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import exp1, expi, lambertw


def elapsed(z, z0):
    """Reduced time needed to go from z0 to z (same sign)."""
    if z0 > 0:
        return exp1(z) - exp1(z0)
    return expi(-z0) - expi(-z)


def departure(s, z0):
    """Invert the implicit solution for z at reduced time s."""
    sign = np.sign(z0)
    top = np.log(abs(z0))
    y = brentq(lambda q: elapsed(sign * np.exp(q), z0) - s, -60.0, top,
               xtol=1e-13)
    return sign * np.exp(y)


def steepest(z0):
    """Reduced departure at which |dz/d ln s| is largest."""
    def condition(z):
        return (1 + z) * np.exp(z) * elapsed(z, z0) - 1
    if z0 > 0:
        return brentq(condition, 1e-9, z0, xtol=1e-13)
    return brentq(condition, max(z0, -1.0), -1e-9, xtol=1e-13)


def integrate_rate_equation(z0, s_values):
    """Direct integration of dz/ds = -z exp(z), carried out for ln|z|."""
    sign = np.sign(z0)
    run = solve_ivp(lambda s, y: -np.exp(sign * np.exp(y)),
                    (0.0, s_values[-1]), [np.log(abs(z0))], method="DOP853",
                    t_eval=s_values, rtol=1e-12, atol=1e-13)
    assert run.success
    return sign * np.exp(run.y[0])


# ---------- tests of the reduced problem against direct integration ----------
worst_solution = 0.0
worst_slope = 0.0
worst_tail = 0.0
for z0 in (1.32, 6.6, 15.0, -0.8, -2.0):
    s_first = 0.01 / (abs(z0) * np.exp(z0))
    s_last = 12.0 + max(0.0, expi(-z0))
    s = np.geomspace(s_first, s_last, 800)
    z = integrate_rate_equation(z0, s)
    implicit = np.array([departure(v, z0) for v in s])
    worst_solution = max(worst_solution, np.max(np.abs(implicit / z - 1)))

    slope = -np.gradient(z, np.log(s))[1:-1]
    z_star = steepest(z0)
    peak = abs(z_star / (1 + z_star))
    worst_slope = max(worst_slope, abs(np.max(np.abs(slope)) / peak - 1))
    trend = np.sign(np.diff(np.abs(slope[::4])))
    assert np.count_nonzero(np.diff(trend)) == 1      # a single maximum

    tail = np.exp(expi(-z0) - np.euler_gamma - s[-1])
    worst_tail = max(worst_tail, abs(abs(z[-1]) / tail - 1))

    if z0 > 0:
        S = s + exp1(z0)
        assert np.all(z < lambertw(1 / S).real)
        assert np.all(z > lambertw(np.e / S).real - 1)
        assert np.all(z > z0 - np.log1p(z0 * np.exp(z0) * s))
        fraction = (s / S)[1:-1]
        zi = z[1:-1]
        assert np.all(slope < fraction)
        assert np.all(slope > fraction * zi / (1 + zi))
assert worst_solution < 1e-7
assert worst_slope < 2e-3       # finite-difference and sampling error
assert worst_tail < 1e-4        # correction is of the order of the final |z|

# ---------- example: polystyrene film, rough typical parameters ----------
T_glass, T_start, T_age = 373.0, 375.0, 360.0     # K
tau_glass = 100.0                                 # s at T_glass
theta, share = 0.8, 0.55                          # 1/K, dimensionless
d_alpha = 3.7e-4                                  # 1/K
eps_eq = 2.5                                      # relative permittivity
hour, day = const.hour, const.day

jump = T_start - T_age
b = share * theta / d_alpha
z0 = share * theta * jump
tau_eq = tau_glass * np.exp(theta * (T_glass - T_age))
tau_first = tau_eq * np.exp(-z0)
E_app = theta * const.k * T_glass**2 / const.e
fragility = theta * T_glass / np.log(10)


def delta_at(t):
    return departure(t / tau_eq, z0) / b


z_star = steepest(z0)
s_star = elapsed(z_star, z0)
g_star = z_star / (1 + z_star)
decade_slope = np.log(10) / b * g_star


def slope_excess(z):
    return z * np.exp(z) * elapsed(z, z0) - 0.9 * g_star


z_in = brentq(slope_excess, z_star, z0)
z_out = brentq(slope_excess, 1e-9, z_star)
t_in = elapsed(z_in, z0) * tau_eq
t_out = elapsed(z_out, z0) * tau_eq
t_tenth = elapsed(0.1 * z0, z0) * tau_eq


# ---------- fictive-temperature simulation with a cooling ramp ----------
def simulate(cooling_rate, hold):
    """Return Tf on arrival at T_age and after the hold (time in s)."""
    def rate(T, Tf):
        ln_tau = np.log(tau_glass) - theta * (
            (1 - share) * (T - T_glass) + share * (Tf - T_glass))
        return -(Tf - T) * np.exp(-ln_tau)
    options = dict(method="DOP853", rtol=1e-10, atol=1e-11)
    ramp = solve_ivp(lambda t, y: rate(T_start - cooling_rate * t, y),
                     (0, jump / cooling_rate), [T_start], **options)
    arrival = ramp.y[0, -1]
    rest = solve_ivp(lambda t, y: rate(T_age, y), (0, hold), [arrival],
                     **options)
    assert ramp.success and rest.success
    return arrival, rest.y[0, -1]


t_ref = 100 * hour
delta_ref = delta_at(t_ref)
_, Tf_sudden = simulate(1e6, t_ref)
assert abs(d_alpha * (Tf_sudden - T_age) / delta_ref - 1) < 1e-5
cooling = 1.0                                     # K/s
Tf_arrival, Tf_ramp = simulate(cooling, t_ref)
delta_ramp = d_alpha * (Tf_ramp - T_age)


# ---------- spread of relaxation times and curvature of ln(tau) ----------
def variant(ln_tau, beta):
    """Steepest slope per decade and delta at t_ref for Tf - T =
    jump exp(-xi^beta), where d(xi) = dt/tau is material time."""
    xi = np.geomspace(1e-8, 30.0 ** (1 / beta), 40001)
    gap = jump * np.exp(-xi**beta)
    tau = np.exp(ln_tau(T_age + gap))
    t = tau[0] * xi[0] + cumulative_trapezoid(tau * xi, np.log(xi), initial=0)
    slope = -np.gradient(d_alpha * gap, np.log10(t))
    return slope.max(), np.interp(np.log(t_ref), np.log(t), d_alpha * gap)


def straight(Tf):
    return np.log(tau_eq) - share * theta * (Tf - T_age)


c2 = 50.0                                         # K, WLF constant, rough


def wlf(T):
    return -theta * c2 * (T - T_glass) / (c2 + T - T_glass)


def curved(Tf):
    return np.log(tau_glass) + (1 - share) * wlf(T_age) + share * wlf(Tf)


base_slope, base_delta = variant(straight, 1.0)
assert abs(base_slope / decade_slope - 1) < 1e-3
assert abs(base_delta / delta_ref - 1) < 1e-3
beta = 0.5
spread_slope, spread_delta = variant(straight, beta)
curved_slope, curved_delta = variant(curved, 1.0)
tau_eq_wlf = np.exp(curved(T_age))

# ---------- self-heating: slab with cooled faces, centre temperature ----------
thickness, diffusivity = 1e-4, 1e-7               # m, m^2/s
heat_ratio = 0.19                                 # excess / total heat capacity
heating = heat_ratio * jump / tau_first * thickness**2 / (8 * diffusivity)


# ---------- permittivity from Clausius-Mossotti, fixed polarizability --------
def permittivity(delta):
    k = (eps_eq - 1) / (eps_eq + 2) / (1 + delta)
    return (1 + 2 * k) / (1 - k)


d_eps = permittivity(delta_ref) - permittivity(delta_at(10 * hour))
linear = (eps_eq - 1) * (eps_eq + 2) / 3 * (delta_at(10 * hour) - delta_ref)
assert abs(linear / d_eps - 1) < 0.02             # next order in delta

# ---------- equal and opposite small jumps to the same temperature ----------
small = 3.0                                       # K
z_small = share * theta * small
t_down = elapsed(0.1 * z_small, z_small) * tau_eq
t_up = elapsed(-0.1 * z_small, -z_small) * tau_eq
tau_prepare = tau_glass * np.exp(theta * (T_glass - T_age + small))

# ---------- output ----------
print(f"worst relative error, implicit solution: {worst_solution:.1e}")
print(f"worst relative error, steepest slope: {worst_slope:.1e}")
print(f"worst relative error, late amplitude: {worst_tail:.1e}")
print(f"glass, start, ageing temperature: {T_glass}, {T_start}, {T_age} K")
print(f"tau at glass temperature: {tau_glass:.0f} s")
print(f"theta: {theta} 1/K; structural share c: {share}")
print(f"expansion step d_alpha: {d_alpha:.1e} 1/K")
print(f"apparent activation energy: {E_app:.1f} eV")
print(f"fragility index: {fragility:.0f}")
print(f"b: {b:.0f}; reduced initial departure z0: {z0:.2f}")
print(f"initial delta: {1e6 * z0 / b:.0f} ppm")
print(f"tau_eq at ageing temperature: {tau_eq:.3e} s = {tau_eq/day:.1f} d")
print(f"initial relaxation time: {tau_first:.0f} s = {tau_first/hour:.2f} h")
print(f"E1(z0): {exp1(z0):.3e}; tau_eq E1(z0): {tau_eq*exp1(z0):.0f} s")
print("t (h) | z | lower W | upper W | frozen-prefactor log | delta (ppm)")
for t_h in (0.1, 1, 10, 100, 1000, 10000):
    s = t_h * hour / tau_eq
    S = s + exp1(z0)
    low, high = lambertw(np.e / S).real - 1, lambertw(1 / S).real
    frozen = z0 - np.log1p(z0 * np.exp(z0) * s)
    z = departure(s, z0)
    print(f"{t_h:7.1f} | {z:.3e} | {low:.3f} | {high:.3f} | "
          f"{frozen:.3f} | {1e6 * z / b:.3g}")
print(f"steepest point z*: {z_star:.3f}; slope g*: {g_star:.3f}")
print(f"time of steepest point: {s_star * tau_eq / hour:.1f} h")
print(f"steepest slope: {1e6 * decade_slope:.0f} ppm per decade")
print(f"slope within 10% of steepest: {t_in/hour:.2f} to {t_out/hour:.0f} h")
print(f"width of that window: {np.log10(t_out / t_in):.2f} decades")
for big in (15.0, 30.0):
    zb = steepest(big)
    print(f"steepest slope g* for z0 = {big:.0f}: {zb / (1 + zb):.4f}")
print(f"late amplitude exp(-gamma-E1(z0)): "
      f"{np.exp(-np.euler_gamma - exp1(z0)):.4f}")
print(f"limit exp(-gamma): {np.exp(-np.euler_gamma):.4f}")
print(f"time to 10% of initial departure: {t_tenth / day:.1f} d")
print(f"same with the relaxation time held at its initial value: "
      f"{np.log(10) * tau_first / hour:.2f} h")
print(f"equilibrium permittivity: {eps_eq}")
print(f"permittivity rise, 10 h to 100 h: {d_eps:.5f} "
      f"= {100 * d_eps / eps_eq:.3f} %")
print(f"small jumps: {small:.0f} K, |z0| = {z_small:.2f}")
print(f"time to 10%, down: {t_down/day:.1f} d; up: {t_up/day:.1f} d")
print(f"up/down time ratio: {t_up / t_down:.2f}")
print(f"tau_eq at start of up-jump: {tau_prepare / day:.0f} d")
print(f"delta at 100 h, model: {1e6 * delta_ref:.0f} ppm")
print(f"stretched (beta={beta}): {1e6 * spread_delta:.0f} ppm at 100 h, "
      f"{1e6 * spread_slope:.0f} ppm/decade")
print(f"WLF curvature (c2={c2:.0f} K): {1e6 * curved_delta:.0f} ppm at 100 h, "
      f"{1e6 * curved_slope:.0f} ppm/decade")
print(f"tau_eq with WLF curvature: {tau_eq_wlf / day:.0f} d")
print(f"cooling at {cooling} K/s: Tf on arrival {Tf_arrival:.2f} K, "
      f"{1e6 * delta_ramp:.1f} ppm at 100 h")
print(f"shift at 100 h from finite cooling: "
      f"{1e6 * (delta_ramp - delta_ref):.2f} ppm")
print(f"film {1e3 * thickness:.1f} mm, diffusivity {diffusivity:.0e} m2/s, "
      f"heat ratio {heat_ratio}")
print(f"largest self-heating: {heating:.1e} K")
print("success")
```

Printed output:

```
worst relative error, implicit solution: 8.6e-12
worst relative error, steepest slope: 9.4e-05
worst relative error, late amplitude: 3.4e-06
glass, start, ageing temperature: 373.0, 375.0, 360.0 K
tau at glass temperature: 100 s
theta: 0.8 1/K; structural share c: 0.55
expansion step d_alpha: 3.7e-04 1/K
apparent activation energy: 9.6 eV
fragility index: 130
b: 1189; reduced initial departure z0: 6.60
initial delta: 5550 ppm
tau_eq at ageing temperature: 3.286e+06 s = 38.0 d
initial relaxation time: 4470 s = 1.24 h
E1(z0): 1.816e-04; tau_eq E1(z0): 597 s
t (h) | z | lower W | upper W | frozen-prefactor log | delta (ppm)
    0.1 | 6.186e+00 | 6.172 | 6.301 | 6.174 | 5.2e+03
    1.0 | 4.909e+00 | 4.890 | 5.045 | 4.757 | 4.13e+03
   10.0 | 3.125e+00 | 3.089 | 3.303 | 2.608 | 2.63e+03
  100.0 | 1.438e+00 | 1.354 | 1.687 | 0.322 | 1.21e+03
 1000.0 | 2.341e-01 | -0.045 | 0.535 | -1.979 | 197
10000.0 | 9.800e-06 | -0.797 | 0.084 | -4.281 | 0.00824
steepest point z*: 3.720; slope g*: 0.788
time of steepest point: 4.7 h
steepest slope: 1526 ppm per decade
slope within 10% of steepest: 0.82 to 53 h
width of that window: 1.81 decades
steepest slope g* for z0 = 15: 0.9119
steepest slope g* for z0 = 30: 0.9596
late amplitude exp(-gamma-E1(z0)): 0.5614
limit exp(-gamma): 0.5615
time to 10% of initial departure: 15.3 d
same with the relaxation time held at its initial value: 2.86 h
equilibrium permittivity: 2.5
permittivity rise, 10 h to 100 h: 0.00317 = 0.127 %
small jumps: 3 K, |z0| = 1.32
time to 10%, down: 54.9 d; up: 155.5 d
up/down time ratio: 2.83
tau_eq at start of up-jump: 419 d
delta at 100 h, model: 1209 ppm
stretched (beta=0.5): 1583 ppm at 100 h, 1100 ppm/decade
WLF curvature (c2=50 K): 2374 ppm at 100 h, 1423 ppm/decade
tau_eq with WLF curvature: 1469 d
cooling at 1.0 K/s: Tf on arrival 374.67 K, 1209.1 ppm at 100 h
shift at 100 h from finite cooling: -0.17 ppm
film 0.1 mm, diffusivity 1e-07 m2/s, heat ratio 0.19
largest self-heating: 8.0e-06 K
success
```
